**Q:** An electron is pressed against an impenetrable wall by a constant force. I am told that its mean distance from the wall is the same fraction of the turning-point distance in every bound state. The ground state has one hump and the tenth has ten. Why should they share a fraction?

**A:** Let us fix the problem before judging it. The particle has constant mass \(m\) and moves on \(z>0\) in

\[
V(z)=Fz,\qquad F>0,\qquad \psi(0)=0 .
\]

Here \(F\) is the size of the force, which points towards the wall. Energy is measured from the potential at the wall. In atomic units, where \(\hbar=1\), a stationary state obeys

\[
-\frac{1}{2m}\psi''+Fz\,\psi=E\psi . \tag{1}
\]

The classical turning point is where the potential energy equals the total energy, so \(Fz_t=E\) and \(z_t=E/F\). We want \(\langle z\rangle/z_t\).

Since \(E=\langle T\rangle+F\langle z\rangle\), with \(T\) the kinetic energy, the fraction is \(F\langle z\rangle/E\): the potential share of the energy. The number of humps matters only if it changes that share. The virial theorem fixes it.

**Q:** The virial theorem I know is for a particle on the whole line. Here a wall exerts an enormous force at one point. You cannot just quote it.

**A:** Agreed, so we derive it with the wall in place. First, the behaviour far away. Put \(\psi=e^{-S}\) into (1), which gives \(S'^2-S''=2m(Fz-E)\). At large \(z\) the leading solution is \(S'\approx\sqrt{2mFz}\), and then \(S''\propto z^{-1/2}\) is indeed negligible. Hence \(S\) grows as \(z^{3/2}\), and \(\psi\) and \(\psi'\) vanish fast enough to defeat any power of \(z\). The potential rises without limit, so all the stationary states are bound, and \(\psi\) can be chosen real and normalized.

Now multiply (1) by \(z\psi'\) and integrate from \(0\) to \(\infty\). The kinetic part is

\[
-\frac1{2m}\int_0^\infty z\psi'\psi''\,dz
=-\frac1{4m}\int_0^\infty z\,(\psi'^2)'\,dz
=-\frac1{4m}\Big[z\psi'^2\Big]_0^\infty+\frac1{4m}\int_0^\infty\psi'^2\,dz .
\]

The bracket vanishes at infinity by the decay just found. At the wall it vanishes because \(z=0\) while \(\psi'(0)\) is finite. For the remaining integral, note that

\[
\langle T\rangle=-\frac1{2m}\int_0^\infty\psi\psi''\,dz
=-\frac1{2m}\Big[\psi\psi'\Big]_0^\infty+\frac1{2m}\int_0^\infty\psi'^2\,dz
=\frac1{2m}\int_0^\infty\psi'^2\,dz ,
\]

where \(\psi(0)=0\) removes the surface term. The kinetic part is therefore \(\langle T\rangle/2\).

**Q:** And the potential part?

**A:** Use \(\psi\psi'=\tfrac12(\psi^2)'\) and integrate by parts:

\[
\int_0^\infty(Fz-E)z\psi\psi'\,dz
=\frac12\Big[(Fz^2-Ez)\psi^2\Big]_0^\infty-\frac12\int_0^\infty(2Fz-E)\psi^2\,dz
=-F\langle z\rangle+\frac E2 .
\]

The bracket is zero at both ends. The two parts must add to zero:

\[
\frac{\langle T\rangle}{2}-F\langle z\rangle+\frac E2=0 .
\]

Substituting \(E=\langle T\rangle+F\langle z\rangle\) turns this into \(\langle T\rangle-\tfrac12F\langle z\rangle=0\), or

\[
2\langle T\rangle=F\langle z\rangle . \tag{2}
\]

The kinetic energy is half the potential energy, so

\[
E=\frac12F\langle z\rangle+F\langle z\rangle=\frac32F\langle z\rangle,
\qquad
\boxed{\langle z\rangle=\frac{2E}{3F}=\frac23\,z_t } \tag{3}
\]

No quantum number was used. We needed the stationary equation, the wall condition and the decay at infinity, which all the bound states share.

**Q:** The wall has dropped out suspiciously easily. Surely it pushes on the electron.

**A:** It does, and we can find how hard. Multiply (1) by \(\psi'\) instead of \(z\psi'\):

\[
-\frac1{4m}\Big[\psi'^2\Big]_0^\infty+\frac12\Big[(Fz-E)\psi^2\Big]_0^\infty-\frac F2\int_0^\infty\psi^2\,dz=0 .
\]

The first term is \(+\psi'(0)^2/(4m)\), the second is zero, and the last is \(-F/2\). Thus

\[
\frac{\psi'(0)^2}{2m}=F . \tag{4}
\]

The left side is the mean outward push of the wall. It balances the constant inward force, as it must in a stationary state. Its virial is force times position, and that product is zero because the wall sits at the origin.

Put the origin a distance \(a\) behind the wall and write \(s=z+a\). The wall then contributes, and (2) reads \(2\langle T\rangle=F\langle s\rangle-aF\). Since \(\langle s\rangle=\langle z\rangle+a\), this is the same statement. The two-thirds rule refers to distance from the wall, with energy counted from the potential at the wall.

**Q:** I would trust it more if a different argument gave the same factor.

**A:** Measure length in units of \(\ell=(2mF)^{-1/3}\), so that \(z=\ell x\). Equation (1) becomes

\[
-\frac{1}{2m\ell^2}\frac{d^2\psi}{dx^2}+F\ell\,x\psi=E\psi .
\]

The choice of \(\ell\) makes \(1/(2m\ell^2)=F\ell\). Dividing by this energy leaves \(-\psi_{xx}+x\psi=\varepsilon\psi\), which contains neither \(m\) nor \(F\). Its decaying solution is the Airy function \(\mathrm{Ai}(x-\varepsilon)\), and the wall selects the values \(\varepsilon_n\) for which \(\mathrm{Ai}(-\varepsilon_n)=0\). Therefore

\[
E_n=F\ell\,\varepsilon_n=\varepsilon_n\frac{F^{2/3}}{(2m)^{1/3}},
\qquad \frac{dE_n}{dF}=\frac{2E_n}{3F}\quad(m\text{ fixed}).
\]

The Hellmann–Feynman theorem supplies the other half. Differentiate \(E=\langle\psi|H|\psi\rangle\) with respect to \(F\). The terms from the change of \(\psi\) combine to \(E\,d\langle\psi|\psi\rangle/dF=0\). This uses the fact that \(\partial\psi/\partial F\) also vanishes at the fixed wall, so \(H\) can be moved across without a surface term. What remains is \(dE/dF=\langle\partial H/\partial F\rangle=\langle z\rangle\), and (3) follows again.

**Q:** Does a classical bouncing ball agree?

**A:** Yes, in its time average. The time spent in \(dz\) is proportional to \(1/\text{speed}\), hence to \((1-u)^{-1/2}\) with \(u=z/z_t\). Setting \(w=1-u\),

\[
\frac{\langle z\rangle_{\rm time}}{z_t}
=\frac{\int_0^1(1-w)w^{-1/2}dw}{\int_0^1w^{-1/2}dw}
=\frac{2-\tfrac23}{2}=\frac23 .
\]

The quantum state is spread quite differently at low \(n\), and it leaks beyond \(z_t\), but its mean is the same fraction.

This does not extend to every wave packet at every instant. A packet released nearly at rest, far from the wall, has \(\langle z\rangle\) close to \(\langle H\rangle/F\), so its ratio starts near one. A stationary state keeps the ratio at every instant. For a moving packet, the cross terms between different levels average out over a long time, and the time average of \(\langle z\rangle\) is again two thirds of \(\langle H\rangle/F\).

**Q:** Perhaps any well with a wall gives a fraction independent of the state. Is the straight slope really needed?

**A:** Repeat the potential integral for a smooth \(V(z)\) beyond the wall. It gives \(-\tfrac12\langle V+zV'\rangle+\tfrac12E\). Adding \(\tfrac12\langle T\rangle\) and using \(E-\langle V\rangle=\langle T\rangle\),

\[
2\langle T\rangle=\langle zV'\rangle . \tag{5}
\]

For the straight slope, \(zV'=V=Fz\), so the theorem speaks directly about \(\langle z\rangle\). Take instead half a harmonic well, \(V=z^2/2\) with \(m=1\). Then (5) fixes \(\langle z^2\rangle\), not \(\langle z\rangle\).

The lowest state is \(\psi\propto ze^{-z^2/2}\), with \(E=3/2\) and \(z_t=\sqrt3\). Its mean is

\[
\langle z\rangle=\frac{\int_0^\infty z^3e^{-z^2}dz}{\int_0^\infty z^2e^{-z^2}dz}
=\frac{1/2}{\sqrt\pi/4}=\frac2{\sqrt\pi},
\]

so the ratio is \(2/\sqrt{3\pi}\approx0.651\). The next state is \(\psi\propto(2z^3-3z)e^{-z^2/2}\), with \(E=7/2\) and \(z_t=\sqrt7\). The integrals in numerator and denominator are now \(9/2\) and \(3\sqrt\pi/2\), giving \(\langle z\rangle=3/\sqrt\pi\) and a ratio of about 0.640. The fraction has changed with the state, so a wall alone does not ensure a fixed fraction. Nor is the straight slope the only well that has one. For \(V=-k/z\) with \(k>0\) and the same wall, the bound states obey the radial equation of the hydrogen s states. In atomic units with \(k=m=1\), these have \(\langle z\rangle=3n^2/2\) and \(z_t=2n^2\), so the fraction is \(3/4\) for every \(n\).

**Q:** Then show me numbers for a case where the straight slope is a reasonable model.

**A:** Consider electrons drawn to a (100) silicon surface under a thin SiO2 layer and HfO2. Near threshold, when few mobile electrons are present, the field comes mainly from fixed depletion charge. Take rough values: a field of 0.50 MV/cm and a mass of 0.92 electron masses for motion normal to the surface. Since 1 MV/cm is 0.1 V/nm, the force is 0.050 eV/nm.

The Airy solution gives a lowest level of 0.1098 eV. Then

\[
z_t=\frac{0.1098}{0.050}=2.196\ \text{nm},\qquad
\langle z\rangle=\frac23(2.196)=1.464\ \text{nm}=14.64\ \text{Å}.
\]

The digits are kept so that the arithmetic can be followed; the rough inputs do not fix a real device so closely. The kinetic energy is one third of the level, 0.0366 eV. The tenth level lies at 0.6024 eV, with a turning point of 12.048 nm and a mean of 8.032 nm: again two thirds. Direct quadrature over the Airy functions for the first fifty states, at this force and for masses 0.92 and 0.19, gives ratios within \(10^{-6}\) of \(2/3\). The numerical output lists several of these states. The high levels test the identity, not the device. In the depletion well introduced below, the tenth level drops to about 0.55 eV and its mean rises to about 8.9 nm, and most of the fifty straight-well levels lie above the total band bending of about 1 eV.

**Q:** Why the second mass?

**A:** Silicon's conduction valleys are anisotropic. At this surface two valleys present the heavy mass 0.92 to the confinement, and four present the light mass 0.19. At the same field, the scaling law predicts that the light ladder lies higher by \((0.92/0.19)^{1/3}\approx1.69\). The computed lowest levels, 0.1857 and 0.1098 eV, have that ratio. The light electron sits farther out, at 2.477 nm, but its turning point is farther out in proportion.

At 300 K the thermal energy is 0.0259 eV and several levels are occupied. In the dilute limit of the triangular model, the lowest subband holds 78% of the electrons and the mean over all of them is 1.69 nm. Each state obeys (3) with the same \(F\), so this average is two thirds of the average turning-point distance, taken with the same thermal weights.

**Q:** Why would someone designing a gate stack care about a nanometre and a half?

**A:** Because the charge sits away from the insulator. By Gauss's law, a sheet of \(n\) electrons per area at distance \(z\) adds a field \(en/\epsilon_{\rm Si}\) between the wall and itself, and hence a potential drop \(enz/\epsilon_{\rm Si}\). Adding the sheets of a spread-out layer replaces \(z\) by \(\langle z\rangle\). An SiO2 layer of thickness \(t\) would give the drop \(ent/\epsilon_{\rm ox}\). Equating the two, and taking every electron to be in the lowest state,

\[
t=\frac{\epsilon_{\rm ox}}{\epsilon_{\rm Si}}\langle z\rangle
=\frac{3.9}{11.7}(1.464)=0.488\ \text{nm}.
\]

For comparison, 1.0 nm of SiO2 plus 2.0 nm of HfO2 with relative permittivity 20 is equivalent to \(1.0+2.0(3.9/20)=1.39\) nm of SiO2. The displacement adds about 35% to that. With the dilute 300 K mean of 1.69 nm in place of the lowest state's, \(t\) would be about 0.56 nm. This describes the drop at a given charge. The differential capacitance also involves how \(\langle z\rangle\) changes with \(n\), and how the Fermi level moves relative to the subbands.

**Q:** But depletion charge is spread through the silicon. The field must weaken with depth, so your slope is not straight.

**A:** Correct. With uniform depletion charge, \(V=Fz-\tfrac12cz^2\), where \(c=F/W\) and \(W\) is the depletion width. This form holds for \(z<W\), and we consider low states that die out well before \(W\). We can predict the effect on the ratio. Equation (5) gives \(\langle T\rangle=\tfrac12(F\langle z\rangle-c\langle z^2\rangle)\), and adding \(\langle V\rangle\) gives \(E=\tfrac32F\langle z\rangle-c\langle z^2\rangle\). The turning point obeys \(E=Fz_t-\tfrac12cz_t^2\). Equating these,

\[
\frac{\langle z\rangle}{z_t}=\frac23\left[1+\frac{z_t}{W}\left(\frac{\langle z^2\rangle}{z_t^2}-\frac12\right)\right]. \tag{6}
\]

To first order in \(1/W\) we may use \(\langle z^2\rangle\) from the straight well.

**Q:** Which you have not derived.

**A:** Two more multiplications supply it. Multiply (1) by \(z\psi\) and integrate. The kinetic term is \(\frac1{2m}\int(z\psi)'\psi'dz=\frac1{2m}\int z\psi'^2dz\), because the extra piece \(\int\psi\psi'dz\) is zero. So

\[
\frac1{2m}\int_0^\infty z\psi'^2\,dz=E\langle z\rangle-F\langle z^2\rangle .
\]

Next multiply (1) by \(z^2\psi'\). Integration by parts gives

\[
\frac1{2m}\int_0^\infty z\psi'^2\,dz-\frac32F\langle z^2\rangle+E\langle z\rangle=0 .
\]

Eliminating the integral leaves \(2E\langle z\rangle=\tfrac52F\langle z^2\rangle\). Hence \(\langle z^2\rangle=\tfrac45z_t\langle z\rangle=\tfrac8{15}z_t^2\), and (6) becomes

\[
\frac{\langle z\rangle}{z_t}\approx\frac23\left(1+\frac{z_t}{30W}\right).
\]

For a doping of \(8\times10^{17}\) cm\(^{-3}\), \(W=40.4\) nm. The curved well has \(z_t=2.225\) nm, so the estimate is 0.6679. Numerical solution gives 0.6680. The correction is small because the state occupies a small part of the depletion layer, and smaller still because \(8/15\) is close to \(1/2\).

**Q:** Now turn the transistor on. The electrons themselves screen the field.

**A:** That is the larger failure of the constant-field assumption. Hold the depletion charge fixed and solve for the mean-field potential at 300 K, with both ladders occupied. At \(10^{12}\) electrons per cm\(^2\) the lowest level is 0.126 eV, its mean distance is 1.42 nm and its ratio is 0.672. At \(5\times10^{12}\) per cm\(^2\) these become 0.186 eV, 1.24 nm and 0.684. The Fermi level then lies 0.013 eV above the lowest level, so the layer is becoming degenerate.

The ratio has moved by 2.5% from two thirds, but the mean distance has fallen by 15% from the triangular value. The fall comes from the stronger field at the wall, which by Gauss's law is now \(0.50+0.77=1.27\) MV/cm. A straight well with that field would give \(1.464\,(0.50/1.27)^{1/3}\approx1.07\) nm. Screening weakens the field with depth and pushes the mean back out to 1.24 nm. Inserting the new energy and the old field into (3) would give \(\tfrac23(0.1863/0.050)=2.48\) nm, twice the computed distance. In this denser case, two thirds remains a fair estimate if \(z_t\) is taken from the actual potential, but not if the threshold field is kept.

**Q:** A real oxide is not a hard wall either.

**A:** Let the barrier have finite height \(V_0\) and let the oxide hold probability \(P\). The mass may differ there, with \(\psi\) and \(\psi'/m\) continuous. Multiply by \(z\psi'\) in each region. The surface terms at the interface still vanish because \(z=0\). The kinetic parts add to \(\tfrac12\langle T\rangle\). The oxide's potential part is \(-\tfrac12(V_0-E)P\), and silicon's is \(-FZ+\tfrac12E(1-P)\), where \(Z=\int_0^\infty z\psi^2dz\). Their sum is

\[
\tfrac12\langle T\rangle-\tfrac12V_0P-FZ+\tfrac12E=0 .
\]

With \(E=\langle T\rangle+V_0P+FZ\), this again gives \(2\langle T\rangle=FZ\), and so

\[
Z=\frac23\,\frac{E-V_0P}{F}.
\]

For a flat 3.1 eV barrier and an oxide mass of 0.5, the level drops to 0.1055 eV and \(P=7.1\times10^{-4}\). Then \(V_0P=0.0022\) eV and \(Z=\tfrac23(0.1033/0.050)=1.377\) nm. The full mean, including the oxide tail, agrees to the digits shown. The ratio is 0.653. The probability is tiny, but \(V_0P\) is about 2% of the level, and the ratio falls below two thirds by that fraction. A higher barrier makes the effect smaller, not larger. When \(V_0\) is large, matching \(\psi'/m\) at the interface makes \(\psi(0)\) proportional to \(V_0^{-1/2}\), and the length of the oxide tail shrinks in the same way. Hence \(P\propto V_0^{-3/2}\) and \(V_0P\propto V_0^{-1/2}\), which vanishes in the hard-wall limit.

**Q:** How close is all this to an actual device?

**A:** The doping, field and layer thicknesses are rough values of a plausible order for a planar silicon transistor. The SiO2 field is 1.5 MV/cm at threshold and about 3.8 MV/cm with \(5\times10^{12}\) electrons per cm\(^2\), both below the roughly 10 MV/cm at which thin SiO2 breaks down. At the threshold field, a semiclassical estimate of escape through the stack gives a level width of order \(10^{-12}\) eV, so treating the level as bound is sound for these barriers. The image force of a thick SiO2 layer, added to the triangular well, raises the mean to 1.55 nm, or 6%. HfO2 has a larger permittivity than silicon and opposes this shift, and exchange and correlation are also omitted. Among the corrections to the lowest state sized here, adding \(5\times10^{12}\) mobile electrons per cm\(^2\) moves the distance most. The stronger wall field they require, partly offset by their screening, lowers the mean by about 16% from its value in the depletion well without mobile electrons. Nonparabolic bands, strain and interface roughness are not included. A channel thin enough for its far side to confine the electron needs a second wall. That wall is not at the origin, so its push enters the virial and (3) no longer follows.

## Numbers as computed

```
Field: 0.50 MV/cm; force: 0.050 eV/nm
Masses heavy, light: 0.92, 0.19 electron masses
Permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0 (relative)
Thermal energy at 300 K: 0.0259 eV
heavy n=1: E 0.1098 eV, T 0.0366 eV, F<z> 0.0732 eV
  turning 2.196 nm, mean 1.464 nm, ratio 0.666667
heavy n=2: E 0.1920 eV, T 0.0640 eV, F<z> 0.1280 eV
  turning 3.839 nm, mean 2.559 nm, ratio 0.666667
heavy n=3: E 0.2592 eV, T 0.0864 eV, F<z> 0.1728 eV
  turning 5.184 nm, mean 3.456 nm, ratio 0.666667
heavy n=10: E 0.6024 eV, T 0.2008 eV, F<z> 0.4016 eV
  turning 12.048 nm, mean 8.032 nm, ratio 0.666667
light n=1: E 0.1857 eV, T 0.0619 eV, F<z> 0.1238 eV
  turning 3.715 nm, mean 2.477 nm, ratio 0.666667
Lowest mean distance: 14.64 angstrom
Equivalent SiO2 thickness: 0.488 nm
Classical time-average ratio: 0.666667
Dilute 300 K layer: mean 1.692 nm, lowest subband share 0.782
Doping: 8.0e+17 cm^-3
Depletion width 40.4 nm, bending 1.010 eV
Depletion only: E 0.1082 eV, mean 1.486 nm
  turning 2.225 nm, ratio 0.6680
Image added: E 0.1230 eV, mean 1.555 nm
  turning 2.327 nm, ratio 0.6682
Self-consistent at 1e+12 cm^-2: E 0.1256 eV
  lowest mean 1.419 nm, turning 2.113 nm, ratio 0.6716
  all-electron mean 1.671 nm, lowest share 0.775
  Fermi level minus lowest level: -0.0406 eV
Self-consistent at 5e+12 cm^-2: E 0.1863 eV
  lowest mean 1.241 nm, turning 1.815 nm, ratio 0.6836
  all-electron mean 1.466 nm, lowest share 0.806
  Fermi level minus lowest level: 0.0133 eV
SiO2 barrier 3.1 eV, mass 0.5, thickness 1.0 nm
HfO2 barrier 1.5 eV, mass 0.2, thickness 2.0 nm
With penetration: E 0.1055 eV, mean 1.377 nm
  turning 2.110 nm, ratio 0.6527
  probability in oxide: 7.10e-04
SiO2 field: 1.50 MV/cm; HfO2: 0.29 MV/cm
Stack transmission: 1.8e-10; level width: 2.7e-12 eV
```
